**Coaxial capacitor with a cubic dielectric: charge from voltage**

For $E=\alpha P+\beta P^3$ and $D=\varepsilon_0E+P$, the program holds $rD=k=\lambda/(2\pi)$, solves the local polarization $P$, and finds the line charge $\lambda$ at voltage $U$ by Newton's method. Here $E$ is the field, $D$ the displacement, and $a$ and $b$ are the inner and outer radii. The program asserts that the closed-form voltage agrees with quadrature, and that the charge agrees with a boundary-value solution in which $rD$ is left free. It also asserts the slope, convexity, energy balance and monotone Newton descent, for a TiO$_2$-like film and for a strongly nonlinear artificial one. Further assertions cover the fifth-order error of the cubic voltage law, the larger fractional charge loss of coaxial films in four low-field cases, and the initial fall of the voltage for negative $\alpha$. In the example, with an assumed value of $\beta$, a 1000 nm pillar holds 4.50 fC at 0.5 V, 4.9% less than a linear film. Rough estimates of neglected effects show that electrode screening could lower the charge by a further 19%, more than the nonlinearity does.

## Numerical verification

```python
"""Charge-voltage curve of a coaxial capacitor with a cubic dielectric.

Result under test: for E = alpha*P + beta*P**3 and D = eps0*E + P, Gauss's law
gives r*D = k = (line charge)/(2 pi), and the voltage between radii a and b is
    V = b*E_b - a*E_a + k*L,     dV/dk = L,
    L = (alpha/A) ln(P_a/P_b)
        + (3/(2 eps0) - alpha/(2A)) ln((A+B*P_a^2)/(A+B*P_b^2)),
with A = 1 + eps0*alpha and B = eps0*beta. Newton's method started at the
linear charge descends monotonically to the charge at a given voltage.
E: field, P: polarization, D: displacement. SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

eps0, e = const.epsilon_0, const.e
nm = 1e-9
MVcm = 1e8      # V/m in one MV/cm
uCcm2 = 1e-2    # C/m^2 in one uC/cm^2


def cubic_root(lin, cub, rhs):
    """Real root x of lin*x + cub*x**3 = rhs for positive lin and cub."""
    p = lin / cub
    arg = 1.5 * rhs / (cub * p) * np.sqrt(3 / p)
    return 2 * np.sqrt(p / 3) * np.sinh(np.arcsinh(arg) / 3)


def local_state(D, mat):
    alpha, beta = mat
    P = cubic_root(1 + eps0 * alpha, eps0 * beta, D)
    return P, alpha * P + beta * P**3


def voltage_and_slope(k, a, b, mat):
    alpha, beta = mat
    A, B = 1 + eps0 * alpha, eps0 * beta
    Pa, Ea = local_state(k / a, mat)
    Pb, Eb = local_state(k / b, mat)
    logs = np.log1p(B * Pa**2 / A) - np.log1p(B * Pb**2 / A)
    L = alpha / A * np.log(Pa / Pb) + (1.5 / eps0 - alpha / (2 * A)) * logs
    return b * Eb - a * Ea + k * L, L


def solve_charge(U, a, b, mat):
    """Return k for voltage U > 0 and the list of Newton iterates."""
    alpha = mat[0]
    k = U * (1 + eps0 * alpha) / (alpha * np.log(b / a))
    history = [k]
    for _ in range(100):
        V, L = voltage_and_slope(k, a, b, mat)
        new = k - (V - U) / L
        history.append(new)
        if abs(new - k) <= 1e-12 * k:
            return new, history
        k = new
    raise RuntimeError("Newton iteration did not converge")


def field_by_bracketing(D, mat):
    alpha, beta = mat
    A, B = 1 + eps0 * alpha, eps0 * beta
    P = brentq(lambda x: A * x + B * x**3 - D, 0, 1.01 * D / A,
               xtol=1e-17, rtol=1e-14)
    return alpha * P + beta * P**3


def voltage_by_quadrature(k, a, b, mat):
    return quad(lambda r: field_by_bracketing(k / r, mat), a, b,
                epsabs=0, epsrel=1e-10)[0]


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def material(eps_r, beta):
    return 1 / (eps0 * (eps_r - 1)), beta


# Example inputs: size and permittivity roughly as in a rutile TiO2 pillar
# capacitor; beta is an assumed value, not a measured one
a, b, H = 10 * nm, 18 * nm, 1000 * nm
eps_r, beta, U = 100.0, 2e10, 0.5
tio2 = material(eps_r, beta)
strong = material(5.0, 1e15)    # artificial, strongly nonlinear test case

# Tests on both dielectrics
bvp_error = 0.0
for mat, volts in ((tio2, (0.5, 5.0)), (strong, (0.5, 5.0))):
    alpha, bet = mat
    for u in volts:
        k, hist = solve_charge(u, a, b, mat)
        # local field and voltage against bracketing and quadrature
        assert close(local_state(k / a, mat)[1],
                     field_by_bracketing(k / a, mat), 1e-10)
        assert close(voltage_by_quadrature(k, a, b, mat), u, 1e-8)

        # differential equation for potential and P, with r*D left free
        def rhs(x, y):
            P = y[1]
            E = alpha * P + bet * P**3
            dDdP = 1 + eps0 * (alpha + 3 * bet * P**2)
            return np.vstack((-E * nm, -(eps0 * E + P) / (x * dDdP)))

        x = np.linspace(a / nm, b / nm, 81)
        E_guess = u / (x * nm * np.log(b / a))
        guess = np.vstack((u * np.log(b / nm / x) / np.log(b / a),
                           cubic_root(alpha, bet, E_guess)))
        sol = solve_bvp(rhs, lambda ya, yb: np.array([ya[0] - u, yb[0]]),
                        x, guess, tol=1e-8, max_nodes=20000)
        assert sol.success
        P = sol.y[1]
        rD = sol.x * nm * (eps0 * (alpha * P + bet * P**3) + P)
        assert np.ptp(rD) < 1e-6 * k
        assert close(rD[0], k, 1e-6)
        bvp_error = max(bvp_error, abs(rD[0] / k - 1))

        # slope, from finite differences of the solved charge
        h = 1e-4 * u
        dk = (solve_charge(u + h, a, b, mat)[0]
              - solve_charge(u - h, a, b, mat)[0]) / (2 * h)
        assert close(dk, 1 / voltage_and_slope(k, a, b, mat)[1], 1e-6)

        # convexity, from quadrature voltages
        v = [voltage_by_quadrature(s * k, a, b, mat) for s in (0.8, 1, 1.2)]
        assert v[0] < v[1] < v[2] and v[0] + v[2] - 2 * v[1] > 1e-6 * u

        # electrical work against energy stored in the film
        work = 2 * np.pi * k * quad(
            lambda s: voltage_and_slope(s * k, a, b, mat)[0], 0, 1,
            epsabs=0, epsrel=1e-9)[0]

        def energy_density(r):
            P, E = local_state(k / r, mat)
            return 2 * np.pi * r * (eps0 * E**2 / 2 + alpha * P**2 / 2
                                    + bet * P**4 / 4)
        stored = quad(energy_density, a, b, epsabs=0, epsrel=1e-9)[0]
        assert close(work, stored, 1e-7)

    # Newton descends from above over four decades of voltage
    for u in np.logspace(-2, 2, 17):
        k, hist = solve_charge(u, a, b, mat)
        assert np.all(np.diff(hist) <= 1e-11 * k)


def cubic_coefficients(a, b, mat):
    alpha, bet = mat
    A = 1 + eps0 * alpha
    return (alpha / A * np.log(b / a),
            bet / (2 * A**4) * (1 / a**2 - 1 / b**2))


# Error of the cubic voltage law must grow as the fifth power of the charge
c1, c3 = cubic_coefficients(a, b, tio2)
k_half = 0.5 * solve_charge(U, a, b, tio2)[0]
err = [voltage_and_slope(s * k_half, a, b, tio2)[0]
       - c1 * s * k_half - c3 * (s * k_half)**3 for s in (1, 2)]
assert close(err[1] / err[0], 32, 0.05)


def losses(a, b, u, mat):
    """Fraction of linear charge lost: coaxial film and flat film."""
    k, hist = solve_charge(u, a, b, mat)
    E = u / (b - a)
    D_flat = eps0 * E + cubic_root(mat[0], mat[1], E)
    D_linear = eps0 * E + E / mat[0]
    return 1 - k / hist[0], 1 - D_flat / D_linear


for ratio in (1.2, 1.8, 3.0, 6.0):
    coax, flat = losses(a, ratio * a, 0.02 * (ratio - 1), tio2)
    assert coax > flat > 0

# Negative alpha: same voltage formula, but the voltage first falls
ferro = (-5e8, 2e10)
k_list = [b * D for D in (0.01, 0.05, 0.30)]
v_ferro = [voltage_by_quadrature(k, a, b, ferro) for k in k_list]
for k, v in zip(k_list, v_ferro):
    assert close(voltage_and_slope(k, a, b, ferro)[0], v, 1e-8)
assert v_ferro[1] < v_ferro[0] < 0 < v_ferro[2]

# Worked example
k, hist = solve_charge(U, a, b, tio2)
V, L = voltage_and_slope(k, a, b, tio2)
lam = 2 * np.pi * k
Q = lam * H
fC = 1e-15
Ea, Eb = local_state(k / a, tio2)[1], local_state(k / b, tio2)[1]
assert Ea / Eb > b / a
C0 = 2 * np.pi * H / c1
print(f"inner radius {a/nm:.0f} nm, outer {b/nm:.0f} nm, length {H/nm:.0f} nm")
print(f"relative permittivity at zero field {eps_r:.0f}")
print(f"alpha {tio2[0]*uCcm2/MVcm:.5f} (MV/cm)/(uC/cm2)")
print(f"beta {beta*uCcm2**3/MVcm:.2e} (MV/cm)/(uC/cm2)^3")
print(f"A = 1+eps0*alpha {1+eps0*tio2[0]:.6f} (no unit)")
print(f"example voltage {U:.2f} V; zero-field capacitance {C0/fC:.4f} fF")
print("Newton charges (fC): " + ", ".join(f"{2*np.pi*x*H/fC:.7f}" for x in hist))
print(f"charge {Q/fC:.4f} fC = {Q/e:.0f} electrons")
print(f"line charge {lam/e*1e-10:.4f} e/angstrom")
print(f"r*D {k/nm/uCcm2:.4f} nm uC/cm2")
print("local solution: r (nm), D (uC/cm2), P (uC/cm2), E (MV/cm)")
for r in (10, 12, 15, 18):
    P, E = local_state(k / (r * nm), tio2)
    print(f"  {r:3d} {k/(r*nm)/uCcm2:9.4f} {P/uCcm2:9.4f} {E/MVcm:8.4f}")
print(f"voltage terms: b*E_b {b*Eb:.5f} V, a*E_a {a*Ea:.5f} V, k*L {k*L:.5f} V")
print(f"field ratio E_a/E_b {Ea/Eb:.4f}; linear value b/a {b/a:.4f}")
print(f"differential capacitance {2*np.pi*H/L/fC:.4f} fF")
energy = 2 * np.pi * k * H * quad(
    lambda s: voltage_and_slope(s * k, a, b, tio2)[0], 0, 1, epsabs=0)[0]
print(f"stored energy {energy/fC:.4f} fJ")
k_cubic = cubic_root(c1, c3, U)
print(f"charge from cubic voltage law {2*np.pi*k_cubic*H/fC:.4f} fC")
coax, flat = losses(a, b, U, tio2)
print(f"charge lost to nonlinearity: coaxial {100*coax:.2f} %, flat {100*flat:.2f} %")
print("curve: U (V), Q (fC), linear Q (fC), dQ/dU (fF), E_a (MV/cm)")
for u in (0.1, 0.25, 0.5, 0.75, 1.0, 1.5):
    ku, hu = solve_charge(u, a, b, tio2)
    Lu = voltage_and_slope(ku, a, b, tio2)[1]
    print(f"  {u:4.2f} {2*np.pi*ku*H/fC:8.4f} {C0*u/fC:8.4f} "
          f"{2*np.pi*H/Lu/fC:8.4f} {local_state(ku/a, tio2)[1]/MVcm:7.4f}")
print(f"largest charge difference from differential equation {bvp_error:.1e}")

# Sizes of neglected effects, from rough typical inputs
screen = 0.01 * nm
k_screen = brentq(lambda q: voltage_and_slope(q, a, b, tio2)[0]
                  + q * (1 / a + 1 / b) * screen / eps0 - U, 0.1 * k, k,
                  xtol=1e-22)
print(f"rough effective screening length {screen/nm:.2f} nm per electrode")
print(f"  charge change from screening {100*(k_screen/k-1):.1f} %")
for er in (90.0, 170.0):
    kr = solve_charge(U, a, b, material(er, beta))[0]
    print(f"anisotropy: permittivity {er:.0f} gives {2*np.pi*kr*H/fC:.2f} fC")
T, T0, slope_T = 358.0, 300.0, -1e-3
er = eps_r * (1 + slope_T * (T - T0))
kT = solve_charge(U, a, b, material(er, beta))[0]
print(f"rough permittivity slope {slope_T:.0e} per K, from {T0:.0f} K to {T:.0f} K")
print(f"  charge change from warming {100*(kT/k-1):.1f} %")
E_break = 3 * MVcm
print(f"rough breakdown field {E_break/MVcm:.0f} MV/cm; E_a/breakdown {Ea/E_break:.2f}")
barrier, eps_opt, hold = 1.1, 7.0, 0.064


def kappa(r):
    drop = voltage_and_slope(k, a, r, tio2)[0] if r > a else 0.0
    return np.sqrt(2 * const.m_e * e * (barrier - drop)) / const.hbar


wkb = 2 * quad(kappa, a, b, epsabs=0, epsrel=1e-7)[0]
print(f"tunnelling: barrier {barrier:.1f} eV, free mass, log10(prob) {-wkb/np.log(10):.1f}")
richardson = 4 * np.pi * const.m_e * const.k**2 * e / const.h**3
lowering = np.sqrt(e * Ea / (4 * np.pi * eps0 * eps_opt))
print(f"optical permittivity {eps_opt:.0f}, barrier lowering {lowering:.3f} eV")
for phi in (1.1, 1.0):
    J = richardson * T**2 * np.exp(-e * (phi - lowering) / (const.k * T))
    print(f"thermionic, {phi:.1f} eV, {T:.0f} K: {J*1e-4:.1e} A/cm2, "
          f"loss in {hold*1e3:.0f} ms {100*J*hold/(k/a):.2f} %")
print(f"end effects not computed; film thickness/length {100*(b-a)/H:.1f} %")
print("done: every assertion held")
```

Printed output:

```
inner radius 10 nm, outer 18 nm, length 1000 nm
relative permittivity at zero field 100
alpha 0.11408 (MV/cm)/(uC/cm2)
beta 2.00e-04 (MV/cm)/(uC/cm2)^3
A = 1+eps0*alpha 1.010101 (no unit)
example voltage 0.50 V; zero-field capacitance 9.4647 fF
Newton charges (fC): 4.7323720, 4.5032105, 4.5016093, 4.5016092, 4.5016092
charge 4.5016 fC = 28097 electrons
line charge 2.8097 e/angstrom
r*D 71.6453 nm uC/cm2
local solution: r (nm), D (uC/cm2), P (uC/cm2), E (MV/cm)
   10    7.1645    7.0866   0.8796
   12    5.9704    5.9071   0.7151
   15    4.7764    4.7267   0.5604
   18    3.9803    3.9394   0.4616
voltage terms: b*E_b 0.83096 V, a*E_a 0.87964 V, k*L 0.54868 V
field ratio E_a/E_b 1.9054; linear value b/a 1.8000
differential capacitance 8.2045 fF
stored energy 1.0980 fJ
charge from cubic voltage law 4.5013 fC
charge lost to nonlinearity: coaxial 4.88 %, flat 4.53 %
curve: U (V), Q (fC), linear Q (fC), dQ/dU (fF), E_a (MV/cm)
  0.10   0.9443   0.9465   9.4010  0.1704
  0.25   2.3340   2.3662   9.0887  0.4294
  0.50   4.5016   4.7324   8.2045  0.8796
  0.75   6.4279   7.0986   7.2125  1.3600
  1.00   8.1171   9.4647   6.3257  1.8698
  1.50  10.9255  14.1971   5.0016  2.9585
largest charge difference from differential equation 1.5e-10
rough effective screening length 0.01 nm per electrode
  charge change from screening -19.0 %
anisotropy: permittivity 90 gives 4.10 fC
anisotropy: permittivity 170 gives 6.72 fC
rough permittivity slope -1e-03 per K, from 300 K to 358 K
  charge change from warming -5.1 %
rough breakdown field 3 MV/cm; E_a/breakdown 0.29
tunnelling: barrier 1.1 eV, free mass, log10(prob) -32.2
optical permittivity 7, barrier lowering 0.135 eV
thermionic, 1.1 eV, 358 K: 3.9e-07 A/cm2, loss in 64 ms 0.35 %
thermionic, 1.0 eV, 358 K: 1.0e-05 A/cm2, loss in 64 ms 9.01 %
end effects not computed; film thickness/length 0.8 %
done: every assertion held
```
